**High-temperature scaling of lattice thermal conductivity**

The program examines κ = c M δ θ³/(γ²T), where M is atomic mass, δ³ the volume per atom, θ the Debye energy, γ the Grüneisen parameter, T the temperature as an energy and c a structure-dependent number. Its reference is an fcc crystal with nearest-neighbour bonds and golden-rule three-phonon scattering in the relaxation-time approximation. It asserts agreement of the harmonic and cubic tensors, group velocities and γ with finite differences, and of the Debye conductivity integral with quadrature. Separately computed crystals give powers of M, δ and θ equal to 1, 1 and 3 within the asserted tolerance of 0.01. The inverse power of γ is 1.73 between γ = 1.5 and 3 and 1.99 between 30 and 60, so the square is approached at large γ. For the worked example, the simple estimate gives about 16 W/(m K) and the three-phonon sum about 13 W/(m K), with a 9% difference between two numerical meshes. The fitted frequency power of the scattering rate is 0.82, which does not support the quadratic law used in the simple estimate.

## Verification by program

```python
"""Test of kappa = c * M * delta * theta^3 / (gamma^2 * T) for a simple crystal.

M: atomic mass; delta^3: volume per atom; theta: Debye energy defined by
<omega^2> = 3 theta^2 / 5; gamma = -d ln(theta)/d ln(volume); T: temperature as
an energy; c: a number. Units inside: hbar = k_B = 1, energy eV, length angstrom.
The reference is an fcc crystal with nearest-neighbour Morse bonds (length r,
stiffness k), with golden-rule three-phonon rates in the relaxation-time
approximation. Delta functions are Gaussians of width proportional to theta.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

ANG = 1e-10
MASS_UNIT = sc.atomic_mass * ANG**2 * sc.e / sc.hbar**2   # 1 u in 1/(eV A^2)
TO_WMK = sc.k * sc.e / (sc.hbar * ANG)                    # eV/A to W/(m K)
TO_KELVIN = sc.e / sc.k

UNIT = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                 [1, 0, -1], [0, 1, 1], [0, 1, -1]]) / np.sqrt(2)
PAIR = np.einsum('ba,bc->bac', UNIT, UNIT)
CELL = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
RECIP = 2 * np.pi * np.linalg.inv(CELL).T


def mesh_points(n, shift, r):
    index = np.array(list(itertools.product(range(n), repeat=3)))
    return ((index + np.array(shift)) / n) @ RECIP / r


def modes(q, mass, r, k):
    half_sine = np.sin(q @ UNIT.T * r / 2)
    dyn = (k / mass) * (4 * half_sine**2 @ PAIR.reshape(6, 9)).reshape(-1, 3, 3)
    square, vectors = np.linalg.eigh(dyn)
    return np.sqrt(square), vectors, half_sine, dyn


def velocities(q, freq, vectors, mass, r, k):
    projection = np.einsum('ba,naj->nbj', UNIT, vectors)**2
    slope = np.einsum('nb,nbj,bc->njc', np.sin(q @ UNIT.T * r), projection, UNIT * r)
    return k * slope / (mass * freq[:, :, None])


def debye_energy(mass, k):
    return np.sqrt(20 * k / (3 * mass))


def morse_alpha(r, gamma):
    return (2 * gamma + 2 / 3) / r


def cubic_bonds(r, k, gamma):
    third = -3 * morse_alpha(r, gamma) * k
    eye = np.eye(3)
    cube = np.einsum('ba,bc,bd->bacd', UNIT, UNIT, UNIT)
    mixed = (np.einsum('ba,cd->bacd', UNIT, eye)
             + np.einsum('bc,ad->bacd', UNIT, eye)
             + np.einsum('bd,ac->bacd', UNIT, eye))
    return ((third - 3 * k / r) * cube + (k / r) * mixed).reshape(6, 27)


def conductivity(mass, r, k, gamma, temps, mesh):
    """Return kappa for each temperature, mode frequencies and scattering rates."""
    n_q, n_p, width = mesh
    sigma = width * debye_energy(mass, k)
    q = mesh_points(n_q, (0.45, 0.53, 0.58), r)
    p = mesh_points(n_p, (0.27, 0.61, 0.44), r)
    freq, vec, sine, _ = modes(q, mass, r, k)
    freq_p, vec_p, sine_p, _ = modes(p, mass, r, k)
    tensor = cubic_bonds(r, k, gamma)
    rates = np.zeros((len(temps), len(q), 3))
    for i in range(len(q)):
        freq_s, vec_s, sine_s, _ = modes(-(q[i] + p), mass, r, k)
        t = ((sine[i] * sine_p * sine_s) @ tensor).reshape(-1, 3, 3, 3)
        t = np.einsum('nabc,aj->njbc', t, vec[i], optimize=True)
        t = np.matmul(vec_p.transpose(0, 2, 1)[:, None], t)
        g = np.matmul(t, vec_s[:, None])
        w1 = freq[i][None, :, None, None]
        w2 = freq_p[:, None, :, None]
        w3 = freq_s[:, None, None, :]
        shell = (np.exp(-0.5 * ((w1 - w2 - w3) / sigma)**2)
                 + 2 * np.exp(-0.5 * ((w1 + w2 - w3) / sigma)**2))
        shell /= sigma * np.sqrt(2 * np.pi)
        strength = np.pi * 8 * g**2 / (mass**3 * w1 * w2 * w3) * shell / len(p)
        for m, temp in enumerate(temps):
            bose = 1 / (np.sinh(w2 / (2 * temp)) * np.sinh(w3 / (2 * temp)))
            total = (strength * bose).sum(axis=(0, 2, 3))
            rates[m, i] = 0.5 * np.sinh(freq[i] / (2 * temp)) * total
    speed2 = (velocities(q, freq, vec, mass, r, k)**2).sum(axis=2)
    volume = r**3 / np.sqrt(2)
    kappa = []
    for m, temp in enumerate(temps):
        x = freq / (2 * temp)
        heat = (x / np.sinh(x))**2
        kappa.append((heat * speed2 / rates[m]).sum() / (3 * volume * len(q)))
    return np.array(kappa), freq, rates


# Model parameters
mass_u, r0, k0, gamma0, temp0 = 50.0, 3.0, 2.0, 2.0, 0.05
mass0 = mass_u * MASS_UNIT
theta0 = debye_energy(mass0, k0)
delta0 = r0 / 2**(1 / 6)
alpha0 = morse_alpha(r0, gamma0)
depth0 = k0 / (2 * alpha0**2)

# Harmonic and cubic tensors against finite differences of the crystal energy
n_cell = 5
sites = np.array(list(itertools.product(range(n_cell), repeat=3))) @ CELL * r0


def crystal_energy(waves):
    """Energy with displacements vector*cos(q.R + phase), summed over waves."""
    energy = 0.0
    for u in UNIT:
        bond = np.tile(u * r0, (len(sites), 1))
        for q, phase, vector in waves:
            change = (np.cos((sites + u * r0) @ q + phase)
                      - np.cos(sites @ q + phase))
            bond = bond + change[:, None] * vector
        stretch = np.linalg.norm(bond, axis=1) - r0
        energy += (depth0 * (1 - np.exp(-alpha0 * stretch))**2).sum()
    return energy


triad = np.array([[1, 2, 0], [2, 1, 1], [-3, -3, -1]]) / n_cell @ RECIP / r0
step = 0.002
axes = np.eye(3)
cubic_fd = np.zeros((3, 3, 3))
for a, b, c in itertools.product(range(3), repeat=3):
    for s in itertools.product((1, -1), repeat=3):
        waves = [(triad[0], np.pi / 2, s[0] * step * axes[a]),
                 (triad[1], 0.0, s[1] * step * axes[b]),
                 (triad[2], 0.0, s[2] * step * axes[c])]
        cubic_fd[a, b, c] += np.prod(s) * crystal_energy(waves) / (8 * step**3)
_, _, triad_sine, triad_dyn = modes(triad, mass0, r0, k0)
cubic_formula = (2 * len(sites) * np.prod(triad_sine, axis=0)
                 @ cubic_bonds(r0, k0, gamma0)).reshape(3, 3, 3)
cubic_error = np.abs(cubic_fd - cubic_formula).max() / np.abs(cubic_formula).max()
assert cubic_error < 1e-3

harm_fd = np.zeros((3, 3))
for a, b in itertools.product(range(3), repeat=2):
    for s in itertools.product((1, -1), repeat=2):
        waves = [(triad[0], 0.0, s[0] * step * axes[a]),
                 (triad[0], 0.0, s[1] * step * axes[b])]
        harm_fd[a, b] += s[0] * s[1] * crystal_energy(waves) / (4 * step**2)
harm_formula = len(sites) * mass0 * triad_dyn[0] / 2
harm_error = np.abs(harm_fd - harm_formula).max() / np.abs(harm_formula).max()
assert harm_error < 1e-3

# Debye energy, group velocity, bond fluctuation and Grueneisen parameter
grid = mesh_points(12, (0.27, 0.61, 0.44), r0)
w, e, sine, _ = modes(grid, mass0, r0, k0)
theta_mesh = np.sqrt(5 * (w**2).mean() / 3)
assert abs(theta_mesh / theta0 - 1) < 1e-6

dq = 1e-5
v_formula = velocities(grid[:20], w[:20], e[:20], mass0, r0, k0)[:, :, 0]
shift_q = np.array([dq, 0, 0])
v_fd = (modes(grid[:20] + shift_q, mass0, r0, k0)[0]
        - modes(grid[:20] - shift_q, mass0, r0, k0)[0]) / (2 * dq)
assert np.abs(v_fd - v_formula).max() < 1e-3 * np.abs(v_formula).max()

along = np.einsum('a,naj->nj', UNIT[0], e)
bond_var = (temp0 / (mass0 * w**2) * along**2
            * 4 * sine[:, :1]**2).sum(axis=1).mean()
assert abs(bond_var / (temp0 / (2 * k0)) - 1) < 0.02   # finite shifted mesh


def strained_mean_square(scale):
    x = alpha0 * r0 * (scale - 1)
    first = 2 * depth0 * alpha0 * (np.exp(-x) - np.exp(-2 * x))
    second = 2 * depth0 * alpha0**2 * (2 * np.exp(-2 * x) - np.exp(-x))
    blocks = second * PAIR + first / (r0 * scale) * (np.eye(3) - PAIR)
    dyn = (4 * sine**2 @ blocks.reshape(6, 9)).reshape(-1, 3, 3) / mass0
    return np.linalg.eigvalsh(dyn).mean()


eps = 1e-4
gamma_fd = -(np.log(strained_mean_square(1 + eps))
             - np.log(strained_mean_square(1 - eps))) / (12 * eps)
assert abs(gamma_fd - gamma0) < 1e-4

# On-shell Bose factors for decay and absorption
bose_n = lambda x: 1 / np.expm1(x)
x1, x2 = 0.3, 0.5
decay = 1 + bose_n(x1) + bose_n(x2)
absorb = bose_n(x2) - bose_n(x1 + x2)
shape = lambda x, y, z: np.sinh(x / 2) / (2 * np.sinh(y / 2) * np.sinh(z / 2))
assert abs(decay / shape(x1 + x2, x1, x2) - 1) < 1e-12
assert abs(absorb / shape(x1, x2, x1 + x2) - 1) < 1e-12

# Debye estimate: quadrature of the heat-current integral against closed form
q_debye = (6 * np.pi**2)**(1 / 3) / delta0
v_debye = theta0 / q_debye
dilation_var = temp0 / (mass0 * v_debye**2)
combination = mass0 * delta0 * theta0**3 / (gamma0**2 * temp0)
c_est = {}
for s in (1, 2):
    def integrand(om):
        density = 3 * om**2 / (2 * np.pi**2 * v_debye**3)
        rate = gamma0**2 * dilation_var * theta0 * (om / theta0)**s
        return density * v_debye**2 / (3 * rate)
    numeric = quad(integrand, 0, theta0)[0]
    c_est[s] = 1 / (2 * np.pi**2 * (6 * np.pi**2)**(1 / 3) * (3 - s))
    assert abs(numeric / (c_est[s] * combination) - 1) < 1e-8
strain_ratio = 9 * bond_var / r0**2 / dilation_var
assert 0.5 < strain_ratio < 2

# Powers of mass, spacing and Debye energy from separately computed crystals
small = (4, 8, 0.10)
hot = 20 * theta0
run = lambda m, r, k, g: conductivity(m, r, k, g, [hot], small)[0][0]
base = run(mass0, r0, k0, gamma0)
changes = [(2.0, 1.0, 1.0), (1.0, 1.3, 1.0), (1.0, 1.0, 2.0)]
rows, logs = [], []
for fm, fr, fk in changes:
    rows.append([np.log(fm), np.log(fr), 0.5 * np.log(fk / fm)])
    logs.append(np.log(run(fm * mass0, fr * r0, fk * k0, gamma0) / base))
powers = np.linalg.solve(np.array(rows), np.array(logs))
assert np.abs(powers - np.array([1, 1, 3])).max() < 0.01

# Power of the Grueneisen parameter, ordinary range and large-gamma limit
gammas = [1.5, 3.0, 30.0, 60.0]
k_gamma = np.array([run(mass0, r0, k0, g) for g in gammas])
c_gamma = k_gamma * hot * np.array(gammas)**2 / (mass0 * delta0 * theta0**3)
power_low = -np.log(k_gamma[1] / k_gamma[0]) / np.log(gammas[1] / gammas[0])
power_high = -np.log(k_gamma[3] / k_gamma[2]) / np.log(gammas[3] / gammas[2])
assert abs(power_high - 2) < 0.1
assert abs(power_low - 2) < 0.8

# Main calculation and temperature law
temps = [0.5 * theta0, theta0, 2 * theta0, temp0, hot]
kappa, freq, rates = conductivity(mass0, r0, k0, gamma0, temps, (6, 12, 0.07))
kappa_check = conductivity(mass0, r0, k0, gamma0, [temp0], (7, 10, 0.05))[0][0]
relative = kappa * np.array(temps) / (kappa[-1] * hot)
c_micro = kappa[-1] * hot * gamma0**2 / (mass0 * delta0 * theta0**3)
assert abs(relative[1] - 1) < 0.10 and abs(relative[2] - 1) < 0.03
assert abs(kappa_check / kappa[3] - 1) < 0.25   # coarse meshes, finite broadening
assert 0.25 < c_micro / c_est[2] < 4            # order-of-magnitude estimate
mean_rate = rates[3].mean()
assert mean_rate < 0.2 * theta0
rate_power = np.polyfit(np.log(freq.ravel()), np.log(rates[-1].ravel()), 1)[0]
assert 0 < rate_power < 3

print(f"atomic mass M = {mass_u:.1f} u")
print(f"mass of 1 u with hbar=1 = {MASS_UNIT:.3f} 1/(eV A^2)")
print(f"bond length r = {r0:.2f} A; atomic spacing delta = {delta0:.4f} A")
print(f"bond stiffness k = {k0:.2f} eV/A^2")
print(f"Morse alpha = {alpha0:.4f} 1/A; depth = {depth0:.4f} eV")
print(f"gamma input = {gamma0:.3f}; from strained spectrum = {gamma_fd:.5f}")
print(f"Debye energy theta = {theta0:.5f} eV = {theta0*TO_KELVIN:.1f} K")
print(f"temperature T = {temp0:.4f} eV = {temp0*TO_KELVIN:.1f} K")
print(f"Debye wavenumber = {q_debye:.4f} 1/A")
print(f"Debye velocity times hbar = {v_debye:.5f} eV A")
print(f"M v^2 = {mass0*v_debye**2:.4f} eV")
print(f"rms Debye dilation = {np.sqrt(dilation_var):.4f}")
print(f"rms bond stretch = {np.sqrt(bond_var):.4f} A")
print(f"(3 bond strain)^2 / dilation^2 = {strain_ratio:.3f}")
print(f"estimated hbar/tau at omega=theta = {gamma0**2*dilation_var*theta0:.6f} eV")
print(f"M delta theta^3/(gamma^2 T) = {combination:.4f} eV/A")
print(f"1 eV/A of conductivity = {TO_WMK:.3f} W/(m K)")
for s in (2, 1):
    value = c_est[s] * combination
    print(f"estimate s={s}: c = {c_est[s]:.5f}; kappa = {value:.5f} eV/A"
          f" = {value*TO_WMK:.2f} W/(m K)")
print(f"three-phonon c, classical limit = {c_micro:.5f}")
print(f"three-phonon kappa at T = {kappa[3]:.5f} eV/A = {kappa[3]*TO_WMK:.2f} W/(m K)")
print(f"same on second mesh = {kappa_check:.5f} eV/A")
print(f"second mesh / first mesh = {kappa_check/kappa[3]:.3f}")
print(f"three-phonon c / estimate (s=2) = {c_micro/c_est[2]:.3f}")
print(f"mean three-phonon hbar/tau at T = {mean_rate:.6f} eV")
print(f"mean hbar/tau divided by theta = {mean_rate/theta0:.4f}")
print(f"fitted power of rate in frequency = {rate_power:.2f}")
print(f"fitted powers of M, delta, theta = {powers[0]:.4f}, {powers[1]:.4f}, {powers[2]:.4f}")
for label, value in zip(("theta/2", "theta", "2 theta", "example T"), relative):
    print(f"kappa T / classical limit at {label} = {value:.4f}")
for g, value in zip(gammas, c_gamma):
    print(f"small-mesh c at gamma {g:.1f} = {value:.5f}")
print(f"inverse power of gamma, 1.5 to 3 = {power_low:.3f}")
print(f"inverse power of gamma, 30 to 60 = {power_high:.3f}")
print(f"relative error, harmonic tensor = {harm_error:.1e}")
print(f"relative error, cubic tensor = {cubic_error:.1e}")
print("all assertions hold")
```

It prints:

```
atomic mass M = 50.0 u
mass of 1 u with hbar=1 = 239.225 1/(eV A^2)
bond length r = 3.00 A; atomic spacing delta = 2.6727 A
bond stiffness k = 2.00 eV/A^2
Morse alpha = 1.5556 1/A; depth = 0.4133 eV
gamma input = 2.000; from strained spectrum = 2.00000
Debye energy theta = 0.03339 eV = 387.4 K
temperature T = 0.0500 eV = 580.2 K
Debye wavenumber = 1.4584 1/A
Debye velocity times hbar = 0.02289 eV A
M v^2 = 6.2691 eV
rms Debye dilation = 0.0893
rms bond stretch = 0.1118 A
(3 bond strain)^2 / dilation^2 = 1.568
estimated hbar/tau at omega=theta = 0.001065 eV
M delta theta^3/(gamma^2 T) = 5.9489 eV/A
1 eV/A of conductivity = 209.758 W/(m K)
estimate s=2: c = 0.01300; kappa = 0.07732 eV/A = 16.22 W/(m K)
estimate s=1: c = 0.00650; kappa = 0.03866 eV/A = 8.11 W/(m K)
three-phonon c, classical limit = 0.01027
three-phonon kappa at T = 0.06064 eV/A = 12.72 W/(m K)
same on second mesh = 0.06617 eV/A
second mesh / first mesh = 1.091
three-phonon c / estimate (s=2) = 0.790
mean three-phonon hbar/tau at T = 0.000359 eV
mean hbar/tau divided by theta = 0.0107
fitted power of rate in frequency = 0.82
fitted powers of M, delta, theta = 1.0000, 1.0000, 2.9999
kappa T / classical limit at theta/2 = 0.9386
kappa T / classical limit at theta = 0.9827
kappa T / classical limit at 2 theta = 0.9956
kappa T / classical limit at example T = 0.9921
small-mesh c at gamma 1.5 = 0.00823
small-mesh c at gamma 3.0 = 0.00993
small-mesh c at gamma 30.0 = 0.01164
small-mesh c at gamma 60.0 = 0.01173
inverse power of gamma, 1.5 to 3 = 1.728
inverse power of gamma, 30 to 60 = 1.988
relative error, harmonic tensor = 1.0e-05
relative error, cubic tensor = 1.7e-05
all assertions hold
```
